# Proper and improper piezoelectric constants of wurtzite, and which polarisation separates them: a numerical check

```python
"""Proper and improper piezoelectric constants of a wurtzite crystal.
Result under test, with P3 the polarisation along c on one fixed branch:
    e31_proper = e31_improper + P3      e33_proper = e33_improper
improper: dP3/d(strain); proper: charge through a short-circuiting wire
per unit electrode area and unit strain, electrodes moving with the crystal.
Model: nearest-neighbour sp3 tight binding, orbitals (s,x,y,z) on each atom,
cations first, anions second. Lengths nm, energies eV, time hbar/eV.
p = A*P3/e is the dimensionless charge per basal cell of area A.
Geometry and couplings are rough, GaN-like model parameters.
"""
import numpy as np
from scipy.constants import e as Q_E, epsilon_0

A_LAT, C_LAT, U0 = 0.319, 0.519, 0.377
SLOPE = np.array([0.08, 0.08, -0.16])      # du/d(strain 1,2,3)
D0, CUTOFF = 0.195, 0.27
V_SS, V_SP, V_PP, V_PI = -1.2, 2.4, 4.0, -1.0
E_CATION, E_ANION = [1.2, 9.0, 9.0, 9.0], [-12.0, 0.0, 0.0, 0.0]
MESH, LINKS = 7, 16
CELL = np.array([[A_LAT, 0, 0], [-A_LAT/2, A_LAT*np.sqrt(3)/2, 0],
                 [0, 0, C_LAT]])
SHIFTS = np.array([[i, j, k] for i in (-1, 0, 1) for j in (-1, 0, 1)
                   for k in (-1, 0, 1)])


def wurtzite(strain=(0, 0, 0), relax=1.0, u=None, shift=None):
    """Cell vectors (rows) and reduced positions; shift moves one anion."""
    strain = np.asarray(strain, float)
    cell = CELL @ np.diag(1 + strain)
    if u is None:
        u = U0 + relax*(SLOPE @ strain)
    frac = np.array([[1/3, 2/3, 0], [2/3, 1/3, 0.5],
                     [1/3, 2/3, u], [2/3, 1/3, 0.5 + u]])
    if shift is not None:
        frac[2] += np.asarray(shift) @ np.linalg.inv(cell)
    return cell, frac


def bloch(k, cell, frac):
    """H(k) in the cell-phase convention and V = i[H, x3/c]."""
    half = len(frac)//2
    size = 4*len(frac)
    hop = np.zeros((len(k), size, size), complex)
    vel = np.zeros_like(hop)
    for i in range(half):
        for j in range(half, 2*half):
            reduced = frac[j] + SHIFTS - frac[i]
            vectors = reduced @ cell
            lengths = np.linalg.norm(vectors, axis=1)
            for b in np.flatnonzero(lengths < CUTOFF):
                n = vectors[b]/lengths[b]
                block = np.empty((4, 4))
                block[0, 0] = V_SS
                block[0, 1:] = V_SP*n
                block[1:, 0] = -V_SP*n
                block[1:, 1:] = (V_PP - V_PI)*np.outer(n, n) + V_PI*np.eye(3)
                block *= (D0/lengths[b])**2
                term = np.exp(2j*np.pi*(k @ SHIFTS[b]))[:, None, None]*block
                hop[:, 4*i:4*i+4, 4*j:4*j+4] += term
                vel[:, 4*i:4*i+4, 4*j:4*j+4] += 1j*reduced[b, 2]*term
    ham = hop + hop.conj().swapaxes(1, 2)
    vel = vel + vel.conj().swapaxes(1, 2)
    ham += np.diag(E_CATION*half + E_ANION*half)
    return ham, vel


def perpendicular(n):
    return np.array([[i/n, j/n] for i in range(n) for j in range(n)])


def full_mesh(kperp, n3):
    return np.array([[x, y, m/n3] for x, y in kperp for m in range(n3)])


def centres(cell, frac, kperp, n3=LINKS):
    """Sum of occupied Wannier centres (units of c) for each k-string.
    Projection on anion orbitals fixes the branch; two link lengths are
    extrapolated to remove the leading discretisation error."""
    half = len(frac)//2
    nocc = 4*half
    ham, _ = bloch(full_mesh(kperp, n3), cell, frac)
    states = np.linalg.eigh(ham)[1][:, :, :nocc]
    states = states.reshape(len(kperp), n3, 2*nocc, nocc)
    gauge = np.linalg.det(states[:, :, nocc:, :])
    assert np.abs(gauge).min() > 1e-6
    gauge = gauge/np.abs(gauge)
    z = np.repeat(frac[:, 2], 4)
    ref = 4*frac[half:, 2].sum()
    found = []
    for stride in (1, 2):
        c, g, n = states[:, ::stride], gauge[:, ::stride], n3//stride
        following = np.roll(c, -1, axis=1)*np.exp(-2j*np.pi*z/n)[:, None]
        link = np.linalg.det(c.conj().swapaxes(-1, -2) @ following)
        link = link*g*np.roll(g, -1, axis=1).conj()*np.exp(2j*np.pi*ref/n)
        found.append(ref - np.angle(link).sum(axis=1)/(2*np.pi))
    return (4*found[0] - found[1])/3


def cell_charge(cell, frac, mesh=MESH):
    """p = A*P3/e from ions (+3, +5) and electrons; integer branch +3."""
    half = len(frac)//2
    ions = 3*frac[:half, 2].sum() + 5*frac[half:, 2].sum()
    return ions - 2*centres(cell, frac, perpendicular(mesh)).mean() + 3


def area(cell):
    return np.linalg.norm(np.cross(cell[0], cell[1]))*1e-18


def current_response(direction, relax=1.0):
    """dp/d(strain) from the first-order adiabatic current."""
    h = 1e-4
    step = h*np.asarray(direction, float)
    plus, minus = wurtzite(step, relax), wurtzite(-step, relax)
    k = full_mesh(perpendicular(MESH), LINKS)
    ham, vel = bloch(k, *wurtzite())
    dham = (bloch(k, *plus)[0] - bloch(k, *minus)[0])/(2*h)
    dz = (plus[1] - minus[1])[:, 2]/(2*h)
    energy, c = np.linalg.eigh(ham)
    occ, emp = c[:, :, :8], c[:, :, 8:]
    v_nm = occ.conj().swapaxes(1, 2) @ vel @ emp
    d_mn = (emp.conj().swapaxes(1, 2) @ dham @ occ).swapaxes(1, 2)
    gaps = energy[:, None, 8:] - energy[:, :8, None]
    moved = (2*np.imag(v_nm*d_mn)/gaps**2).sum(axis=(1, 2)).mean()
    density = (np.abs(occ)**2).sum(axis=2).mean(axis=0)
    moved += density @ np.repeat(dz, 4)
    return 3*dz[:2].sum() + 5*dz[2:].sum() - 2*moved


def real_time_transport(final, kperp, duration=40.0, steps=400, n3=12):
    """Displacement of occupied charge in a slow ramp, by evolution in time.
    H is constant within a step, and the current is integrated exactly
    over the step in the eigenbasis of H."""
    k = full_mesh(kperp, n3)
    psi = np.linalg.eigh(bloch(k, *wurtzite())[0])[1][:, :, :8]
    dt, moved = duration/steps, 0.0

    def ramp(s):
        return s - np.sin(2*np.pi*s)/(2*np.pi)
    for m in range(steps):
        ham, vel = bloch(k, *wurtzite(final*ramp((m + 0.5)/steps)))
        w, c = np.linalg.eigh(ham)
        c_dag = c.conj().swapaxes(1, 2)
        half_phase = np.exp(-0.5j*w*dt)[:, :, None]
        middle = half_phase*(c_dag @ psi)
        omega = w[:, :, None] - w[:, None, :]
        averaged = (c_dag @ vel @ c)*np.sinc(omega*dt/(2*np.pi))
        moved += dt*np.real(middle.conj()*(averaged @ middle)).sum()/len(k)
        dz = (wurtzite(final*ramp((m + 1)/steps))[1]
              - wurtzite(final*ramp(m/steps))[1])[:, 2]
        density = (np.abs(c @ middle)**2).sum(axis=2).mean(axis=0)
        moved += density @ np.repeat(dz, 4)
        psi = c @ (half_phase*middle)
    return moved


def onsite_charge(strain, d_cation=0.08, d_anion=0.04):
    """Contribution to p of on-site s-p dipoles, rough matrix elements in nm."""
    cell, frac = wurtzite(strain)
    ham, _ = bloch(full_mesh(perpendicular(MESH), LINKS), cell, frac)
    c = np.linalg.eigh(ham)[1][:, :, :8].reshape(-1, 4, 4, 8)
    mixing = 2*np.real(c[:, :, 0].conj()*c[:, :, 3]).sum(axis=2).mean(axis=0)
    d = np.array([d_cation, d_cation, d_anion, d_anion])
    return -2*(d @ mixing)/cell[2, 2]


# General tensor relation on a random triclinic cell, by finite differences.
rng = np.random.default_rng(4)
lattice = np.eye(3) + 0.2*rng.normal(size=(3, 3))
charges, response = rng.normal(size=3), rng.normal(size=(3, 3, 3))


def general_polarisation(eps):
    vectors = lattice @ (np.eye(3) + eps).T
    p = charges + np.einsum('ajk,jk->a', response, eps)
    return p @ vectors/np.linalg.det(vectors)


p_vec, delta = general_polarisation(np.zeros((3, 3))), np.eye(3)
tensor_error = 0.0
for j in range(3):
    for k in range(3):
        eps = np.zeros((3, 3))
        eps[j, k] = 1e-5
        improper = (general_polarisation(eps) - general_polarisation(-eps))/2e-5
        proper = response[:, j, k] @ lattice/np.linalg.det(lattice)
        formula = improper + delta[j, k]*p_vec - delta[:, j]*p_vec[k]
        tensor_error = max(tensor_error, np.abs(proper - formula).max())
assert tensor_error < 1e-7

# Unstrained crystal and its references.
base = wurtzite()
area0 = area(base[0])
quantum = Q_E/area0
bands = np.linalg.eigvalsh(bloch(full_mesh(perpendicular(MESH), LINKS), *base)[0])
gap = bands[:, 8].min() - bands[:, 7].max()
assert gap > 1.0
p0 = cell_charge(*base)
mesh_change = cell_charge(*base, mesh=9) - p0
assert abs(mesh_change) < 2e-3
p_planar = cell_charge(*wurtzite(u=0.5))
assert abs(p_planar) < 1e-6
zb_cell = CELL.copy()
zb_cell[2, 2] = np.sqrt(6)*A_LAT
zb_cations = np.array([[1/3, 2/3, 0], [2/3, 1/3, 1/3], [0, 0, 2/3]])
p_zb = cell_charge(zb_cell, np.vstack([zb_cations, zb_cations + [0, 0, 0.25]]))
assert abs(p_zb - 0.75) < 2e-3             # finite k mesh breaks cubic symmetry

# Improper constants from Berry phases of strained cells.
H = 0.002
samples = {}
for name, direction in (('biaxial', (1, 1, 0)), ('axis1', (1, 0, 0)),
                        ('axis3', (0, 0, 1))):
    cells = [wurtzite(sign*H*np.array(direction)) for sign in (1, -1)]
    samples[name] = [(cell_charge(*x), area(x[0])) for x in cells]


def improper_constant(name, reference=0.0):
    """dP3/d(strain), with a reference charge fixed per deforming cell."""
    (pp, ap), (pm, am) = samples[name]
    return Q_E*((pp - reference)/ap - (pm - reference)/am)/(2*H)


P_formal = p0*quantum
P_zb_ref = 0.75*quantum
P_eff = P_formal - P_zb_ref
e31_imp = improper_constant('biaxial')/2
e31_uniaxial = improper_constant('axis1')
e33_imp = improper_constant('axis3')
e31_imp_eff = improper_constant('biaxial', 0.75)/2

# Proper constants from the adiabatic current at the unstrained cell.
e31_prop = current_response((1, 1, 0))*quantum/2
e33_prop = current_response((0, 0, 1))*quantum
e31_clamped = current_response((1, 1, 0), relax=0.0)*quantum/2
e33_clamped = current_response((0, 0, 1), relax=0.0)*quantum
TOL = 3e-3                                 # C/m2: link and strain-step errors
assert abs(e31_prop - e31_imp - P_formal) < TOL
assert abs(e33_prop - e33_imp) < TOL
assert abs(e31_uniaxial - e31_imp) < TOL
for reference in (0.75, 1.0, -1.0):
    P_branch = (p0 - reference)*quantum
    shifted = improper_constant('biaxial', reference)/2
    assert abs(shifted + P_branch - e31_prop) < TOL
    assert abs(improper_constant('axis3', reference) - e33_prop) < TOL
frozen_error = e31_prop - (e31_imp + P_eff)
assert abs(frozen_error - P_zb_ref) < TOL

# In-plane internal shifts leave P3 unchanged to first order; axial ones do not.
s = 5e-4
slopes = []
for axis in ([0, 1, 0], [0, 0, 1]):
    moved = s*np.array(axis)
    slopes.append((cell_charge(*wurtzite(shift=moved))
                   - cell_charge(*wurtzite(shift=-moved)))/(2*s)*C_LAT)
assert abs(slopes[0]) < 1e-3 and abs(slopes[1]) > 0.5

# Real-time evolution against the shift of Wannier centres. The pair of
# time-reversed strings cancels the current quadratic in the ramp rate.
strings = np.array([[0.17, 0.29], [-0.17, -0.29]])
ramp_end = np.array([0.04, 0.04, 0.0])
transported = real_time_transport(ramp_end, strings)
berry_shift = (centres(*wurtzite(ramp_end), strings, n3=48)
               - centres(*base, strings, n3=48)).mean()
assert abs(transported - berry_shift) < 3e-4

# Film with electrodes, stretched in the plane.
strain, ratio, thickness = 1e-3, -0.5, 1000.0
film = np.array([strain, strain, ratio*strain])
TO_UC = 100.0                              # C/m2 to uC/cm2
strained = wurtzite(film)
p_film = cell_charge(*strained)
wire = (p_film - p0)*quantum*TO_UC
linear = (2*e31_prop*strain + e33_prop*film[2])*TO_UC
wrong = (2*e31_imp*strain + e33_imp*film[2])*TO_UC
polarisation_change = (p_film*Q_E/area(strained[0]) - P_formal)*TO_UC
scale = (2*abs(e31_prop)*strain + abs(e33_prop*film[2]))*TO_UC
assert abs(wire - linear) < 0.03*scale
assert abs(polarisation_change - wrong) < 0.03*abs(wrong)
clamped = (2*e31_clamped*strain + e33_clamped*film[2])*TO_UC
onsite0 = onsite_charge((0, 0, 0))
onsite_wire = (onsite_charge(film) - onsite0)*quantum*TO_UC
alpha_a, alpha_c, warming = 5e-6, 3e-6, 100.0
thermal = (2*e31_prop*alpha_a + e33_prop*alpha_c)*warming*TO_UC
permittivity, breakdown = 10.0, 3.0
field = abs(wire)/TO_UC/(epsilon_0*permittivity)*1e-8
carrier_thickness = gap/(field*1e8)*1e9

print(f"lattice a, c (rough): {A_LAT:.3f}, {C_LAT:.3f} nm; u = {U0:.3f}")
print(f"du/d(strain 1,2,3): {SLOPE[0]:.2f}, {SLOPE[1]:.2f}, {SLOPE[2]:.2f}")
print(f"on-site s,p cation: {E_CATION[0]:.1f}, {E_CATION[1]:.1f} eV")
print(f"on-site s,p anion: {E_ANION[0]:.1f}, {E_ANION[1]:.1f} eV")
print(f"ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PP}, {V_PI} eV")
print(f"bond length for these couplings: {D0:.3f} nm, scaling 1/d^2")
print(f"k mesh: {MESH} x {MESH} x {LINKS}; model gap: {gap:.2f} eV")
print(f"basal cell area: {area0*1e18:.5f} nm2")
print(f"polarisation quantum e/A: {quantum:.4f} C/m2")
print(f"p = A P3/e, wurtzite: {p0:.5f}")
print(f"change of p with 9 x 9 mesh: {mesh_change:.1e}")
print(f"p, planar hexagonal crystal: {abs(p_planar):.1e} (magnitude)")
print(f"p, zinc blende along [111]: {p_zb:.5f}")
print(f"formal P3: {P_formal:.4f} C/m2")
print(f"zinc-blende reference polarisation: {P_zb_ref:.4f} C/m2")
print(f"P3 from zinc blende: {P_eff:.4f} C/m2")
print(f"e31 improper, formal P3: {e31_imp:.4f} C/m2")
print(f"e31 improper, uniaxial strain: {e31_uniaxial:.4f} C/m2")
print(f"e31 improper, P3 from zinc blende: {e31_imp_eff:.4f} C/m2")
print(f"e31 proper, from current: {e31_prop:.4f} C/m2")
print(f"e31 proper - improper (formal): {e31_prop-e31_imp:.4f} C/m2")
print(f"e31 proper - improper (zinc blende): {e31_prop-e31_imp_eff:.4f} C/m2")
print(f"e33 improper: {e33_imp:.4f} C/m2")
print(f"e33 proper, from current: {e33_prop:.4f} C/m2")
print(f"clamped-ion proper e31, e33: {e31_clamped:.4f}, {e33_clamped:.4f} C/m2")
print(f"error with frozen reference: {frozen_error:.4f} C/m2")
print(f"largest error, 27 tensor components: {tensor_error:.1e}")
print(f"c dp/dy, c dp/dz of one anion: {abs(slopes[0]):.1e} (mag.), {slopes[1]:.3f}")
print(f"ramp to biaxial strain {ramp_end[0]:.2f}, pair of k-strings, shift in c:")
print(f"  real time {transported:.6f}, Berry phase {berry_shift:.6f}")
print(f"film: {thickness:.0f} nm, in-plane strain {strain:.1e}, axial {film[2]:.1e}")
print(f"wire charge, finite strain: {wire:.4f} uC/cm2")
print(f"wire charge, linear proper constants: {linear:.4f} uC/cm2")
print(f"wrong charge, improper constants: {wrong:.4f} uC/cm2")
print(f"actual change of formal P3: {polarisation_change:.4f} uC/cm2")
print(f"neglected second-order strain: {wire-linear:.5f} uC/cm2")
print(f"25 % of internal-strain part: {0.25*(linear-clamped):.4f} uC/cm2")
print(f"on-site dipoles, wire charge: {onsite_wire:.4f} uC/cm2")
print(f"on-site dipoles, P3: {onsite0*quantum:.4f} C/m2")
print("rough s-p dipole lengths: cation 0.08 nm, anion 0.04 nm")
print(f"rough expansion a, c: {alpha_a:.0e}, {alpha_c:.0e} 1/K")
print(f"thermal expansion over {warming:.0f} K: {thermal:.4f} uC/cm2")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"open-circuit field: {field:.3f} MV/cm; rough breakdown {breakdown:.0f} MV/cm")
print(f"open-circuit voltage over film: {field*1e8*thickness*1e-9:.2f} V")
print(f"thickness where voltage equals gap/e: {carrier_thickness:.0f} nm")
print("all assertions hold")
```

It prints:

```
lattice a, c (rough): 0.319, 0.519 nm; u = 0.377
du/d(strain 1,2,3): 0.08, 0.08, -0.16
on-site s,p cation: 1.2, 9.0 eV
on-site s,p anion: -12.0, 0.0 eV
ss, sp, pp-sigma, pp-pi: -1.2, 2.4, 4.0, -1.0 eV
bond length for these couplings: 0.195 nm, scaling 1/d^2
k mesh: 7 x 7 x 16; model gap: 3.45 eV
basal cell area: 0.08813 nm2
polarisation quantum e/A: 1.8180 C/m2
p = A P3/e, wurtzite: 0.74157
change of p with 9 x 9 mesh: -1.1e-05
p, planar hexagonal crystal: 0.0e+00 (magnitude)
p, zinc blende along [111]: 0.75002
formal P3: 1.3482 C/m2
zinc-blende reference polarisation: 1.3635 C/m2
P3 from zinc blende: -0.0153 C/m2
e31 improper, formal P3: -1.5187 C/m2
e31 improper, uniaxial strain: -1.5187 C/m2
e31 improper, P3 from zinc blende: -0.1552 C/m2
e31 proper, from current: -0.1705 C/m2
e31 proper - improper (formal): 1.3482 C/m2
e31 proper - improper (zinc blende): -0.0153 C/m2
e33 improper: 0.3269 C/m2
e33 proper, from current: 0.3269 C/m2
clamped-ion proper e31, e33: 0.5921, -1.1984 C/m2
error with frozen reference: 1.3635 C/m2
largest error, 27 tensor components: 4.7e-10
c dp/dy, c dp/dz of one anion: 6.4e-06 (mag.), -2.622
ramp to biaxial strain 0.04, pair of k-strings, shift in c:
  real time 0.036654, Berry phase 0.036654
film: 1000 nm, in-plane strain 1.0e-03, axial -5.0e-04
wire charge, finite strain: -0.0504 uC/cm2
wire charge, linear proper constants: -0.0505 uC/cm2
wrong charge, improper constants: -0.3201 uC/cm2
actual change of formal P3: -0.3196 uC/cm2
neglected second-order strain: 0.00003 uC/cm2
25 % of internal-strain part: -0.0572 uC/cm2
on-site dipoles, wire charge: -0.0769 uC/cm2
on-site dipoles, P3: -0.0012 C/m2
rough s-p dipole lengths: cation 0.08 nm, anion 0.04 nm
rough expansion a, c: 5e-06, 3e-06 1/K
thermal expansion over 100 K: -0.0072 uC/cm2
rough relative permittivity: 10
open-circuit field: 0.057 MV/cm; rough breakdown 3 MV/cm
open-circuit voltage over film: 5.69 V
thickness where voltage equals gap/e: 605 nm
all assertions hold
```
